# Hammer–Nørskov d-Band Adsorption Energy and the Order Copper, Silver, Gold: test program

```python
"""Result under test: d-band part of the adsorption energy (Hammer-Norskov).
Filled adsorbate level, d filling f, second order in the coupling:
  dE = -2(1-f) V2/Delta + 2(1+f) alpha V2   (hybridisation + orthogonalisation)
Full d band, all coupled levels filled, alpha^2 V2 < 1:
  dE = 4 alpha V2 / (1 - alpha^2 V2)
Symbols: V2 = sum of squared couplings W_k (eV^2), overlap S_k = -alpha W_k,
W_k = H_ak - (e_a + e_k) S_k / 2, Delta = d-band centre minus adsorbate level.
Energies are in eV. Their zero is the Fermi level where the d band is full; with
an open d band the Fermi level lies inside the band, and only level differences
enter the energy change. The reference side of each test is a direct diagonalisation of the generalized eigenvalue problem H c = E S c.
"""
import numpy as np
from scipy.linalg import eigh

N_BAND = 40


def uniform_band(centre, width):
    return centre + width * ((np.arange(N_BAND) + 0.5) / N_BAND - 0.5)


def equal_couplings(v2):
    return np.full(N_BAND, np.sqrt(v2 / N_BAND))


def coupled_levels(e_ads, band, w, alpha):
    n = len(band)
    s = -alpha * w
    ham = np.diag(np.concatenate(([e_ads], band)))
    ovl = np.eye(n + 1)
    ham[0, 1:] = ham[1:, 0] = w + 0.5 * (e_ads + band) * s
    ovl[0, 1:] = ovl[1:, 0] = s
    return eigh(ham, ovl, eigvals_only=True)


def direct_energy(e_ads, band, w, alpha, n_filled):
    """Change of the doubly occupied level sum when the coupling is turned on."""
    before = np.sort(np.concatenate(([e_ads], band)))
    after = coupled_levels(e_ads, band, w, alpha)
    return 2 * np.sum(after[:n_filled] - before[:n_filled])


def second_order_band(e_ads, band, w, alpha, n_d):
    """Filled adsorbate level below the band; lowest n_d band states filled."""
    gap = (band - e_ads)[n_d:]
    empty, filled = w[n_d:]**2, w[:n_d]**2
    hyb = -2 * np.sum(empty / gap * (1 + (alpha * gap / 2)**2))
    return hyb + 2 * alpha * (np.sum(empty) + 2 * np.sum(filled))


def centre_formula(v2, delta, alpha, f):
    return -2 * (1 - f) * v2 / delta, 2 * (1 + f) * alpha * v2


def full_band_formula(v2, alpha):
    return 4 * alpha * v2 / (1 - alpha**2 * v2)


def empty_adsorbate_formula(e_ads, band, w, alpha):
    gap = e_ads - band
    return -2 * np.sum(w**2 * (1 - alpha * gap / 2)**2 / gap)


# Round model parameters; the squared-coupling ratios are given input
alpha, e_ads, centre, width, v2_cu = 0.1, -6.0, -3.0, 2.0, 0.5
ratios = {"Cu": 1.0, "Ag": 2.26, "Au": 3.35}
band = uniform_band(centre, width)
delta = centre - e_ads

# Full band: irregular levels and couplings, band straddling the adsorbate level
rng = np.random.default_rng(7)
for trial in range(5):
    levels = np.sort(rng.uniform(-8, -1, N_BAND))
    w = rng.normal(size=N_BAND) * 0.25
    direct = direct_energy(e_ads, levels, w, alpha, N_BAND + 1)
    assert abs(direct - full_band_formula(np.sum(w**2), alpha)) < 1e-9
    # without overlap, a full band gives no net energy
    assert abs(direct_energy(e_ads, levels, w, 0.0, N_BAND + 1)) < 1e-9

# Weak coupling: what remains beyond second order must be of order V2^2
for v2 in (1e-2, 1e-3):
    w = equal_couplings(v2)
    for f in (0.25, 0.5, 0.9):
        n_d = round(f * N_BAND)
        rest = (direct_energy(e_ads, band, w, alpha, n_d + 1)
                - second_order_band(e_ads, band, w, alpha, n_d))
        assert abs(rest) < 0.5 * v2**2
    rest = (direct_energy(3.0, band, w, alpha, N_BAND)
            - empty_adsorbate_formula(3.0, band, w, alpha))
    assert abs(rest) < 0.5 * v2**2

# Critical filling: sign change of the direct energy for a narrow band
x = alpha * delta / 2
f_crit = ((1 - x) / (1 + x))**2
narrow = uniform_band(centre, 0.2)
w = equal_couplings(1e-4)
n_low, n_high = 21, 23
assert n_low / N_BAND < f_crit < n_high / N_BAND
assert direct_energy(e_ads, narrow, w, alpha, n_low + 1) < 0
assert direct_energy(e_ads, narrow, w, alpha, n_high + 1) > 0

print(f"alpha = {alpha:.2f} 1/eV")
print(f"adsorbate level = {e_ads:.1f} eV, d-band centre = {centre:.1f} eV")
print(f"d-band width = {width:.1f} eV, number of d states = {N_BAND}")
print(f"Delta = {delta:.1f} eV, (alpha Delta/2)^2 = {x**2:.4f}")

print("Full d band, filled adsorbate level:")
full = {}
for metal, ratio in ratios.items():
    v2 = ratio * v2_cu
    w = equal_couplings(v2)
    levels = coupled_levels(e_ads, band, w, alpha)
    full[metal] = direct_energy(e_ads, band, w, alpha, N_BAND + 1)
    hyb, orth = centre_formula(v2, delta, alpha, 1.0)
    assert levels[-1] < 0
    assert abs(full[metal] - full_band_formula(v2, alpha)) < 1e-9
    print(f" {metal}: V2 ratio = {ratio:.2f}, V2 = {v2:.3f} eV^2,"
          f" alpha^2 V2 = {alpha**2 * v2:.5f}")
    print(f"   4 alpha V2 = {hyb + orth:.4f} eV,"
          f" direct = {full[metal]:.4f} eV")
    print(f"   lowest level = {levels[0]:.3f} eV,"
          f" highest level = {levels[-1]:.3f} eV")
assert full["Cu"] < full["Ag"] < full["Au"]
print(f"direct repulsion ratio Ag/Cu = {full['Ag'] / full['Cu']:.3f}")
print(f"direct repulsion ratio Au/Cu = {full['Au'] / full['Cu']:.3f}")
print(f"direct repulsion Au minus Ag = {full['Au'] - full['Ag']:.4f} eV")
print(f"direct repulsion Au minus Cu = {full['Au'] - full['Cu']:.4f} eV")
print(f"least alpha_Au/alpha_Ag for Au above Ag (leading order)"
      f" = {ratios['Ag'] / ratios['Au']:.3f}")

print(f"critical d filling f_c (narrow band, weak coupling) = {f_crit:.4f}")
f_open = 0.25
n_d = round(f_open * N_BAND)
print(f"Open d band, f = {f_open:.2f}, filled adsorbate level:")
open_shell = []
for v2 in (v2_cu, v2_cu * ratios["Au"]):
    w = equal_couplings(v2)
    direct = direct_energy(e_ads, band, w, alpha, n_d + 1)
    open_shell.append(direct)
    hyb, orth = centre_formula(v2, delta, alpha, f_open)
    print(f" V2 = {v2:.3f} eV^2: hybridisation = {hyb:.4f} eV,"
          f" orthogonalisation = {orth:.4f} eV")
    print(f"   centre formula = {hyb + orth:.4f} eV, second-order band sum ="
          f" {second_order_band(e_ads, band, w, alpha, n_d):.4f} eV")
    print(f"   direct = {direct:.4f} eV")
assert open_shell[1] < open_shell[0] < 0

e_empty = 3.0
print(f"Full d band, empty adsorbate level at {e_empty:.1f} eV:")
attraction = []
for metal, ratio in ratios.items():
    w = equal_couplings(ratio * v2_cu)
    attraction.append(direct_energy(e_empty, band, w, alpha, N_BAND))
    print(f" {metal}: second order ="
          f" {empty_adsorbate_formula(e_empty, band, w, alpha):.4f} eV,"
          f" direct = {attraction[-1]:.4f} eV")
assert attraction[2] < attraction[1] < attraction[0] < 0

print("PASS")
```

Running it gives:

```
alpha = 0.10 1/eV
adsorbate level = -6.0 eV, d-band centre = -3.0 eV
d-band width = 2.0 eV, number of d states = 40
Delta = 3.0 eV, (alpha Delta/2)^2 = 0.0225
Full d band, filled adsorbate level:
 Cu: V2 ratio = 1.00, V2 = 0.500 eV^2, alpha^2 V2 = 0.00500
   4 alpha V2 = 0.2000 eV, direct = 0.2010 eV
   lowest level = -6.118 eV, highest level = -2.018 eV
 Ag: V2 ratio = 2.26, V2 = 1.130 eV^2, alpha^2 V2 = 0.01130
   4 alpha V2 = 0.4520 eV, direct = 0.4572 eV
   lowest level = -6.248 eV, highest level = -1.987 eV
 Au: V2 ratio = 3.35, V2 = 1.675 eV^2, alpha^2 V2 = 0.01675
   4 alpha V2 = 0.6700 eV, direct = 0.6814 eV
   lowest level = -6.348 eV, highest level = -1.916 eV
direct repulsion ratio Ag/Cu = 2.274
direct repulsion ratio Au/Cu = 3.390
direct repulsion Au minus Ag = 0.2242 eV
direct repulsion Au minus Cu = 0.4804 eV
least alpha_Au/alpha_Ag for Au above Ag (leading order) = 0.675
critical d filling f_c (narrow band, weak coupling) = 0.5463
Open d band, f = 0.25, filled adsorbate level:
 V2 = 0.500 eV^2: hybridisation = -0.2500 eV, orthogonalisation = 0.1250 eV
   centre formula = -0.1250 eV, second-order band sum = -0.1161 eV
   direct = -0.1325 eV
 V2 = 1.675 eV^2: hybridisation = -0.8375 eV, orthogonalisation = 0.4188 eV
   centre formula = -0.4188 eV, second-order band sum = -0.3889 eV
   direct = -0.4853 eV
Full d band, empty adsorbate level at 3.0 eV:
 Cu: second order = -0.0832 eV, direct = -0.0817 eV
 Ag: second order = -0.1881 eV, direct = -0.1804 eV
 Au: second order = -0.2788 eV, direct = -0.2624 eV
PASS
```
